# How a Growing Interaction Moves an Activation-Strain Barrier Earlier: a numerical check

```python
"""
Activation-strain model: E(z) = S(z) + I(z), strain plus interaction.
Result under test: at a transition state S' = -I' with S'' + I'' < 0, and
an extra interaction lam*g(z) moves it by dz = -lam*g'/E''.  The shift is
to earlier z when g' < 0 (extra stabilization growing along z).
z: stretch of the breaking O-H bond (angstrom); energies in eV.
S: Morse strain.  I: constant adduct term plus a smooth step.
The parameters are round model values, not a molecular calculation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar, root

morse_depth, morse_rate = 5.0, 2.2
adduct_term, step_depth = 0.45, 5.0
step_centre, step_width = 0.60, 0.20
extra = 0.10
temperature = 500.0
kT = const.k * temperature / const.e
h2m = const.hbar**2 / (2 * const.m_p) / const.e * 1e20  # eV angstrom^2


def step(z):
    return 1 / (1 + np.exp(-(z - step_centre) / step_width))


def step_slope(z):
    return step(z) * (1 - step(z)) / step_width


def step_curvature(z):
    return step_slope(z) * (1 - 2 * step(z)) / step_width


def strain(z):
    return morse_depth * (1 - np.exp(-morse_rate * z))**2


def strain_slope(z):
    x = np.exp(-morse_rate * z)
    return 2 * morse_depth * morse_rate * x * (1 - x)


def strain_curvature(z):
    x = np.exp(-morse_rate * z)
    return 2 * morse_depth * morse_rate**2 * (2 * x**2 - x)


def interaction(z):
    return -adduct_term - step_depth * step(z)


def interaction_slope(z):
    return -step_depth * step_slope(z)


def energy(z):
    return strain(z) + interaction(z)


def curvature(z):
    return strain_curvature(z) - step_depth * step_curvature(z)


def growing(z):
    return -step(z)


def uniform(z):
    return -1.0 + 0 * z


def fading(z):
    return -(1 - step(z))


def locate(function, low, high, sign=1):
    """Minimum (sign=1) or maximum (sign=-1), using energies only."""
    found = minimize_scalar(lambda z: sign * function(z), method="bounded",
                            bounds=(low, high), options={"xatol": 1e-10})
    assert found.success and low + 1e-4 < found.x < high - 1e-4
    return found.x


def perturbed(lam, g):
    return lambda z: energy(z) + lam * g(z)


def summit(lam, g):
    return locate(perturbed(lam, g), 0.1, 1.0, -1)


# Slope balance and curvature at stationary points found from energies
ts = locate(energy, 0.1, 1.0, -1)
adduct = locate(energy, -0.1, 0.2)
product = locate(energy, 0.8, 1.6)
for point in (ts, adduct, product):
    assert abs(strain_slope(point) + interaction_slope(point)) < 1e-5
assert curvature(ts) < 0 < min(curvature(adduct), curvature(product))
before = 0.5 * (adduct + ts)
assert strain_slope(before) > -interaction_slope(before)

# Linear response of the position, with two controls
g_slope = -step_slope(ts)
response = -g_slope / curvature(ts)
small = 0.01


def measured_response(g):
    return (summit(small, g) - summit(-small, g)) / (2 * small)


assert abs(measured_response(growing) / response - 1) < 2e-3
assert abs(measured_response(uniform)) < 1e-5
assert abs(measured_response(fading) / (-response) - 1) < 2e-3
positions = [summit(lam, growing) for lam in (0.0, 0.01, 0.1, 0.3, 1.0)]
assert np.all(np.diff(positions) < 0)

# Height: first and second order in the extra interaction
heights = [perturbed(lam, growing)(summit(lam, growing))
           for lam in (-small, 0.0, small)]
first = (heights[2] - heights[0]) / (2 * small)
second = (heights[2] + heights[0] - 2 * heights[1]) / small**2
assert abs(first / growing(ts) - 1) < 1e-3
assert abs(second / (g_slope**2 / abs(curvature(ts))) - 1) < 1e-2

# Interaction evaluated at the moving transition state
own_interaction = [interaction(summit(lam, growing))
                   + lam * growing(summit(lam, growing))
                   for lam in (-small, small)]
own_rate = (own_interaction[1] - own_interaction[0]) / (2 * small)
own_formula = growing(ts) + interaction_slope(ts) * response
assert abs(own_rate - own_formula) < 1e-3

# Coordinate change u = exp(z): same formula with derivatives in u
u0, du = np.exp(ts), 1e-3
Eu = [energy(np.log(u0 + n * du)) for n in (-1, 0, 1)]
gu = [growing(np.log(u0 + n * du)) for n in (-1, 1)]
response_u = -((gu[1] - gu[0]) / (2 * du)) / (
    (Eu[0] - 2 * Eu[1] + Eu[2]) / du**2)
assert abs(response_u / (u0 * response) - 1) < 1e-3

# Two coordinates: V = E(z) + k y^2/2 + c y z^2, extra g = -z/2 - 5 y
k_y, coupling, gz, gy = 5.0, 1.0, -0.5, -5.0


def gradient(p, lam):
    z, y = p
    return [strain_slope(z) + interaction_slope(z) + 2 * coupling * y * z
            + lam * gz, k_y * y + coupling * z**2 + lam * gy]


def saddle(lam):
    found = root(gradient, [ts, -coupling * ts**2 / k_y], args=(lam,),
                 tol=1e-12)
    assert np.max(np.abs(gradient(found.x, lam))) < 1e-9
    return found.x


def surface(p, lam):
    z, y = p
    return (energy(z) + k_y * y**2 / 2 + coupling * y * z**2
            + lam * (gz * z + gy * y))


z2, y2 = saddle(0.0)
cross = 2 * coupling * z2
hessian = np.array([[curvature(z2) + 2 * coupling * y2, cross],
                    [cross, k_y]])
assert np.sum(np.linalg.eigvalsh(hessian) < 0) == 1
path_slope = gz - gy * cross / k_y
path_response = -path_slope / (hessian[0, 0] - cross**2 / k_y)
plus, minus = saddle(1e-3), saddle(-1e-3)
direct_response = (plus[0] - minus[0]) / 2e-3
assert abs(direct_response / path_response - 1) < 1e-3
assert gz < 0 < path_slope and direct_response > 0
saddle_rate = (surface(plus, 1e-3) - surface(minus, -1e-3)) / 2e-3
assert abs(saddle_rate - (gz * z2 + gy * y2)) < 1e-5


# Tunnelling: semiclassical transmission, thermally averaged
def quantum(force_constant):
    return np.sqrt(2 * h2m * abs(force_constant))


def thermal_average(transmission, energies, top):
    weight = np.exp(-(energies - top) / kT) / kT
    return trapezoid(transmission * weight, energies)


def tunnelling(potential, left, right, lowest, top, top_curvature):
    grid = np.linspace(left, right, 3001)
    values = potential(grid)
    energies = np.linspace(lowest, top + 15 * kT, 1201)
    action = np.array([trapezoid(np.sqrt(np.maximum(values - e, 0) / h2m),
                                 grid) if e < top else
                       -np.pi * (e - top) / quantum(top_curvature)
                       for e in energies])
    return thermal_average(1 / (1 + np.exp(2 * action)), energies, top)


# Exactly solvable barrier V0/cosh^2(x/a) checks the semiclassical average
V0, a = 0.6, 0.3
semi = tunnelling(lambda x: V0 / np.cosh(x / a)**2, -3, 3, 0.2, V0,
                  -2 * V0 / a**2)
e_test = np.linspace(0.2, V0 + 15 * kT, 1201)
flux = np.sinh(np.pi * a * np.sqrt(e_test / h2m))**2
block = np.cosh(np.pi / 2 * np.sqrt(4 * V0 * a**2 / h2m - 1))**2
exact = thermal_average(flux / (flux + block), e_test, V0)
# leading semiclassical order: error of order 1/(barrier action)
assert abs(semi / exact - 1) < 0.25

# Worked example with the finite extra interaction
new_energy = perturbed(extra, growing)
new_ts = summit(extra, growing)
new_adduct = locate(new_energy, -0.1, 0.2)
new_product = locate(new_energy, 0.8, 1.6)
barrier = energy(ts) - energy(adduct)
new_barrier = new_energy(new_ts) - new_energy(new_adduct)
change = new_barrier - barrier
first_change = extra * (growing(ts) - growing(adduct))
assert abs(change - first_change) < 0.05 * abs(first_change)
strain_change = strain(new_ts) - strain(ts)
interaction_change = (interaction(new_ts) + extra * growing(new_ts)
                      - interaction(ts))
assert strain_change < 0 < interaction_change
new_top_curv = curvature(new_ts) - extra * step_curvature(new_ts)
new_well_curv = curvature(new_adduct) - extra * step_curvature(new_adduct)
zpe = quantum(curvature(adduct)) / 2
new_zpe = quantum(new_well_curv) / 2
kappa = tunnelling(energy, adduct, product, energy(adduct) + zpe,
                   energy(ts), curvature(ts))
new_kappa = tunnelling(new_energy, new_adduct, new_product,
                       new_energy(new_adduct) + new_zpe,
                       new_energy(new_ts), new_top_curv)
ratio = np.exp(-change / kT)
full_ratio = np.exp(-(change - (new_zpe - zpe)) / kT) * new_kappa / kappa

# One transverse frequency assumed to grow by this factor per angstrom
tightening = 2.0
thermal_slope = kT * np.log(tightening)
thermal_shift = locate(lambda z: energy(z) + thermal_slope * z,
                       0.1, 1.0, -1) - ts
assert abs(thermal_shift / (-thermal_slope / curvature(ts)) - 1) < 0.05


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Morse depth", morse_depth, "eV", 2)
show("Morse rate", morse_rate, "1/angstrom", 2)
show("Constant adduct term", adduct_term, "eV", 2)
show("Interaction step depth", step_depth, "eV", 2)
show("Step centre", step_centre, "angstrom", 2)
show("Step width", step_width, "angstrom", 2)
show("Extra interaction lam", extra, "eV", 2)
show("Temperature", temperature, "K", 0)
show("kT", kT, "eV")
show("Adduct position", adduct, "angstrom")
show("Adduct energy", energy(adduct), "eV")
show("TS position", ts, "angstrom")
show("TS energy", energy(ts), "eV")
show("Product-side minimum position", product, "angstrom")
show("Product-side minimum energy", energy(product), "eV")
show("Strain at TS", strain(ts), "eV")
show("Interaction at TS", interaction(ts), "eV")
show("Strain slope at TS", strain_slope(ts), "eV/angstrom")
show("Interaction slope at TS", interaction_slope(ts), "eV/angstrom")
show("Total curvature at TS", curvature(ts), "eV/angstrom^2", 3)
show("g at TS", growing(ts))
show("g at adduct", growing(adduct))
show("g slope at TS", g_slope, "1/angstrom")
show("Shift, linear formula", extra * response, "angstrom", 5)
show("Shift, direct", new_ts - ts, "angstrom", 5)
show("Shift, uniform control", summit(extra, uniform) - ts, "angstrom", 5)
show("Shift, fading control", summit(extra, fading) - ts, "angstrom", 5)
show("TS energy change, fading control",
     perturbed(extra, fading)(summit(extra, fading)) - energy(ts), "eV")
show("TS energy change, growing", new_energy(new_ts) - energy(ts), "eV", 5)
show("First-order TS energy change", extra * growing(ts), "eV", 5)
show("Second-order TS energy term",
     extra**2 * g_slope**2 / (2 * abs(curvature(ts))), "eV", 5)
show("Barrier from adduct, original", barrier, "eV")
show("Barrier from adduct, strengthened", new_barrier, "eV")
show("Barrier change, direct", change, "eV", 5)
show("Barrier change, first order", first_change, "eV", 5)
show("Strain change at own TS", strain_change, "eV", 5)
show("Interaction change at own TS", interaction_change, "eV", 5)
show("Classical rate ratio", ratio, "", 3)
show("2D example: partial g slope", gz, "1/angstrom", 3)
show("2D example: path g slope", path_slope, "1/angstrom", 3)
show("2D example: direct shift per eV", direct_response, "angstrom/eV", 5)
show("Adduct zero-point energy along z", zpe, "eV")
show("Change of that zero-point energy", new_zpe - zpe, "eV", 5)
show("Barrier quantum hbar*omega", quantum(curvature(ts)), "eV")
show("Tunnelling factor, original", kappa, "", 2)
show("Tunnelling factor, strengthened", new_kappa, "", 2)
show("Rate ratio with zero-point and tunnelling", full_ratio, "", 3)
show("Test barrier: semiclassical/exact factor", semi / exact, "", 3)
show("Assumed transverse frequency factor per angstrom", tightening, "", 1)
show("Thermal bottleneck shift", thermal_shift, "angstrom", 5)
print("ALL CHECKS PASSED")
```

It prints:

```
Morse depth: 5.00 eV
Morse rate: 2.20 1/angstrom
Constant adduct term: 0.45 eV
Interaction step depth: 5.00 eV
Step centre: 0.60 angstrom
Step width: 0.20 angstrom
Extra interaction lam: 0.10 eV
Temperature: 500 K
kT: 0.0431 eV
Adduct position: 0.0293 angstrom
Adduct energy: -0.7030 eV
TS position: 0.4287 angstrom
TS energy: -0.0762 eV
Product-side minimum position: 1.0925 angstrom
Product-side minimum energy: -0.9205 eV
Strain at TS: 1.8642 eV
Interaction at TS: -1.9405 eV
Strain slope at TS: 5.2308 eV/angstrom
Interaction slope at TS: -5.2308 eV/angstrom
Total curvature at TS: -14.731 eV/angstrom^2
g at TS: -0.2981
g at adduct: -0.0545
g slope at TS: -1.0462 1/angstrom
Shift, linear formula: -0.00710 angstrom
Shift, direct: -0.00699 angstrom
Shift, uniform control: 0.00000 angstrom
Shift, fading control: 0.00723 angstrom
TS energy change, fading control: -0.0698 eV
TS energy change, growing: -0.02944 eV
First-order TS energy change: -0.02981 eV
Second-order TS energy term: 0.00037 eV
Barrier from adduct, original: 0.6268 eV
Barrier from adduct, strengthened: 0.6028 eV
Barrier change, direct: -0.02398 eV
Barrier change, first order: -0.02436 eV
Strain change at own TS: -0.03664 eV
Interaction change at own TS: 0.00720 eV
Classical rate ratio: 1.745
2D example: partial g slope: -0.500 1/angstrom
2D example: path g slope: 0.353 1/angstrom
2D example: direct shift per eV: 0.02360 angstrom/eV
Adduct zero-point energy along z: 0.1877 eV
Change of that zero-point energy: -0.00095 eV
Barrier quantum hbar*omega: 0.2472 eV
Tunnelling factor, original: 5.35
Tunnelling factor, strengthened: 5.49
Rate ratio with zero-point and tunnelling: 1.750
Test barrier: semiclassical/exact factor: 0.890
Assumed transverse frequency factor per angstrom: 2.0
Thermal bottleneck shift: 0.00203 angstrom
ALL CHECKS PASSED
```
